# Why a Surface Growing Along Its Normal Rises Faster on Slopes: verification in Python

```python
"""
Result under test: a surface z = h(x,t) that advances along its outward normal
at speed F obeys  h_t = F*sqrt(1 + h_x^2)  at fixed x, and not h_t = F.
Symbols: h0 = initial height, A = amplitude, period = ridge spacing,
k = 2*pi/period, d = F*t = distance advanced along the normal,
slope = h_x, theta = atan(slope).  Lengths in nm, times in min unless stated.
The reference front is built from the definition of normal advance: the upper
edge of all discs of radius d centred on the old surface.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline

A, period, F, t_film, t_late = 150.0, 1000.0, 10.0, 6.0, 24.0
k = 2 * np.pi / period
d_film, d_late = F * t_film, F * t_late


def h0(x):
    return A * np.cos(k * x)


def slope0(x):
    return -A * k * np.sin(k * x)


angles = np.linspace(-np.pi / 2, np.pi / 2, 4001)


def disc_front(x, d):
    """Upper edge of the discs of radius d centred on the old surface."""
    centres = x[:, None] + d * np.sin(angles)
    return (h0(centres) + d * np.cos(angles)).max(axis=1)


def disc_etch(x, d):
    """Surface left after removing all solid within d of the old surface."""
    centres = x[:, None] + d * np.sin(angles)
    return (h0(centres) - d * np.cos(angles)).min(axis=1)


def march(cells, d):
    """Monotone upwind solution of h_t = F*sqrt(1+h_x^2), periodic in x."""
    dx = period / cells
    x = np.arange(cells) * dx
    h = h0(x)
    steps = int(np.ceil(d / (0.5 * dx)))
    for _ in range(steps):
        left = (np.roll(h, 1) - h) / dx
        right = (np.roll(h, -1) - h) / dx
        p = np.maximum(np.maximum(left, right), 0.0)
        h = h + d / steps * np.sqrt(1 + p**2)
    return x, h


def lifted_thickness(x, d):
    """Shortest distance from the point (x, h0+d) to the old surface."""
    u = np.linspace(-1.1, 1.1, 40001)
    return np.hypot(d * u, h0(x + d * u) - h0(x) - d).min()


# Local law for growth and etching, from a very small advance
x = np.arange(1000) * period / 1000
tiny = 0.01
stretch = np.sqrt(1 + slope0(x)**2)
growth_ratio = (disc_front(x, tiny) - h0(x)) / tiny
etch_ratio = (h0(x) - disc_etch(x, tiny)) / tiny
assert np.max(abs(growth_ratio - stretch)) < 2e-4
assert np.max(abs(etch_ratio - stretch)) < 2e-4
assert abs(growth_ratio[0] - 1) < 2e-4      # crest: zero slope
assert growth_ratio[250] > 1.3              # steepest point: h_t = F fails

# An expanding circle satisfies the law exactly
X, T, R, S = sp.symbols("X T R S", positive=True)
circle = sp.sqrt((R + S * T)**2 - X**2)
residual = sp.diff(circle, T)**2 - S**2 * (1 + sp.diff(circle, X)**2)
assert sp.simplify(residual) == 0

# Sliding the markers along the tangent does not change the height rate
marks = np.linspace(-200, 1200, 14001)
m = slope0(marks)
s = np.sqrt(1 + m**2)
slide = 2 * tiny
x_slid = marks - tiny * m / s + slide / s
z_slid = h0(marks) + tiny / s + slide * m / s
slid_ratio = (CubicSpline(x_slid, z_slid)(x) - h0(x)) / tiny
assert np.max(abs(slid_ratio - stretch)) < 1e-3

# Markers moving along the normal keep their slope and lie on the disc front
x_par = marks - d_film * m / s
z_par = h0(marks) + d_film / s
carried = np.gradient(z_par, marks) / np.gradient(x_par, marks)
assert np.max(abs(carried - m)[5:-5]) < 1e-4
front = disc_front(x, d_film)
assert np.max(abs(CubicSpline(x_par, z_par)(x) - front)) < 1e-3

# Marched equation against the disc front, before and after the corner
errors = {}
for d in (d_film, d_late):
    for cells in (500, 1000):
        xg, hg = march(cells, d)
        errors[d, cells] = np.max(abs(hg - disc_front(xg, d)))
    assert errors[d, 1000] < 1.0
    assert errors[d, 1000] < 0.75 * errors[d, 500]
gap = front - (h0(x) + d_film)
assert gap.max() > 20 * errors[d_film, 1000]

# Arc length and mean rise
arc = quad(lambda q: np.sqrt(1 + slope0(q)**2), 0, period, limit=200)[0]
closed = np.append(front, front[0])
arc_later = np.hypot(np.diff(closed), period / 1000).sum()
assert abs(arc_later / arc - 1) < 1e-4
rise_film = np.mean(front - h0(x))
assert abs(rise_film / (d_film * arc / period) - 1) < 1e-5
rise_late = np.mean(disc_front(x, d_late) - h0(x))
rule_late = d_late * arc / period
assert rise_late < rule_late - 0.1

# First corner: the thickness at which neighbouring markers first cross
d_corner = 1 / (A * k**2)
low, high = 50.0, 400.0
for _ in range(50):
    middle = 0.5 * (low + high)
    if np.min(np.diff(marks - middle * m / s)) > 0:
        low = middle
    else:
        high = middle
assert abs(low / d_corner - 1) < 1e-3

# A surface lifted rigidly (vertical beam) has normal speed F*cos(theta)
for place in (0.0, 100.0, 250.0, 400.0):
    cosine = 1 / np.sqrt(1 + slope0(place)**2)
    assert abs(lifted_thickness(place, tiny) / tiny - cosine) < 2e-4

# Sizes of neglected effects; material inputs are rough assumed values
temp, p_torr, mass_gmol, diam = 900.0, 0.2, 30.0, 0.4
vol, gamma_si, diff_s, e_act, aniso = 0.02, 1.0, 100.0, 1.7, 0.10
kT_J = sc.k * temp
kT = kT_J / sc.e
pressure = p_torr * sc.torr
mass = mass_gmol * 1e-3 / sc.N_A
arrivals = pressure / np.sqrt(2 * np.pi * mass * kT_J) * 1e-18   # nm^-2 s^-1
stick = (F / 60 / vol) / arrivals
free_path_mm = kT_J / (np.sqrt(2) * np.pi * (diam * 1e-9)**2 * pressure) * 1e3

# Ballistic exchange between surface elements of one trough (diffuse emission)
n = 401
xt = (np.arange(n) + 0.5) * period / n
zt, mt = h0(xt), slope0(xt)
st = np.sqrt(1 + mt**2)
dxm = xt[None, :] - xt[:, None]
dzm = zt[None, :] - zt[:, None]
dist = np.hypot(dxm, dzm) + np.eye(n)
cos_i = np.maximum((-mt[:, None] * dxm + dzm) / st[:, None] / dist, 0)
cos_j = np.maximum((mt[None, :] * dxm - dzm) / st[None, :] / dist, 0)
exchange = cos_i * cos_j / (2 * dist) * (st * period / n)[None, :]
sky = 1 - exchange.sum(axis=1)
mid = n // 2
right_side = np.arange(mid + 1, n)
elevation = np.arctan2(zt[right_side] - zt[mid], xt[right_side] - xt[mid]).max()
assert abs(sky[mid] - np.cos(elevation)) < 3e-3   # horizon angle, other road
deficit = np.linalg.solve(np.eye(n) - (1 - stick) * exchange,
                          stick * (1 - sky)).max()

gamma = gamma_si / sc.e * 1e-18                    # eV/nm^2
curvature_shift = gamma * vol * A * k**2 / kT
mullins = diff_s * gamma * vol**2 * vol**(-2 / 3) / kT        # nm^4/s
smoothing = mullins * k**4 * t_film * 60
kB_eV = sc.k / sc.e
one_kelvin = np.exp(e_act / kB_eV * (1 / temp - 1 / (temp + 1))) - 1
atom = vol**(1 / 3)
noise = np.sqrt(atom * d_film)
noise_patch = noise * atom / 10.0

steep = abs(slope0(250.0))
theta = np.arctan(steep)
aniso_shift = aniso * np.sin(theta)**2
rate_steep = F * np.sqrt(1 + steep**2)
thin = lifted_thickness(250.0, d_film)
shortfall = 1 - F / rate_steep
assert max(deficit, curvature_shift, smoothing, one_kelvin,
           noise / d_film, aniso_shift) < shortfall
slope_1pc = np.sqrt(1 / 0.99**2 - 1)

print(f"amplitude A = {A:.0f} nm, period = {period:.0f} nm")
print(f"normal speed F = {F:.0f} nm/min, time = {t_film:.0f} min")
print(f"film thickness d = F t = {d_film:.0f} nm")
print(f"steepest slope = {steep:.4f}, angle = {np.degrees(theta):.1f} deg")
print(f"F sqrt(1+slope^2) at steepest point = {rate_steep:.2f} nm/min")
print(f"  the same = {rate_steep * 10 / 60:.2f} angstrom/s")
print(f"rate there from disc construction = {F * growth_ratio[250]:.2f} nm/min")
print(f"h_t = F falls short there by {100 * shortfall:.1f} %")
print(f"slope for 1 % shortfall = {slope_1pc:.4f}")
print(f"angle for 1 % shortfall = {np.degrees(np.arctan(slope_1pc)):.1f} deg")
print(f"height rise at x=250 nm after 6 min = {front[250] - h0(250.0):.2f} nm")
print(f"initial rate there times 6 min = {rate_steep * t_film:.2f} nm")
print(f"largest height error of h_t=F, 6 min = {gap.max():.2f} nm")
print(f"  found at x = {x[gap.argmax()]:.0f} nm (and mirror point)")
print(f"film thickness at lifted point x=250 nm = {thin:.2f} nm")
print(f"  small-lift estimate d cos(theta) = {d_film * np.cos(theta):.2f} nm")
print(f"arc length per period = {arc:.2f} nm")
print(f"arc length after 6 min = {arc_later:.2f} nm")
print(f"mean height rise after 6 min = {rise_film:.2f} nm")
print(f"first corner: thickness = {d_corner:.1f} nm")
print(f"first corner: time = {d_corner / F:.1f} min")
print(f"mean rise at {t_late:.0f} min = {rise_late:.2f} nm")
print(f"d L/period at {t_late:.0f} min = {rule_late:.2f} nm")
for d in (d_film, d_late):
    print(f"upwind max error, d={d:.0f} nm: dx=2 nm {errors[d, 500]:.3f} nm,"
          f" dx=1 nm {errors[d, 1000]:.3f} nm")
print("Neglected effects (rough assumed inputs)")
print(f"T = {temp:.0f} K, kT = {kT:.4f} eV, pressure = {p_torr} Torr")
print(f"molar mass = {mass_gmol:.0f} g/mol, molecule diameter = {diam} nm")
print(f"volume per deposited atom = {vol} nm^3")
print(f"surface energy = {gamma:.2f} eV/nm^2")
print(f"surface diffusivity = {diff_s:.0f} nm^2/s")
print(f"activation energy = {e_act} eV")
print(f"gas mean free path = {free_path_mm:.2f} mm")
print(f"reaction probability per impact = {stick:.2e}")
print(f"open-sky fraction at trough bottom = {sky[mid]:.3f}")
print(f"largest precursor flux deficit, initial surface = {100 * deficit:.1e} %")
print(f"rate change for 1 K = {100 * one_kelvin:.2f} %")
print(f"initial curvature shift of chem. potential / kT = {100 * curvature_shift:.2f} %")
print(f"amplitude loss by surface diffusion = {100 * smoothing:.1e} %")
print(f"arrival noise, single-atom columns = {noise:.2f} nm")
print(f"arrival noise, mean over 10x10 nm patch = {noise_patch:.2f} nm")
print(f"assumed extra rate on a vertical wall = {100 * aniso:.0f} %")
print(f"  as aniso*sin^2(theta), steepest point = {100 * aniso_shift:.1f} %")
print("PASS")
```

It prints:

```
amplitude A = 150 nm, period = 1000 nm
normal speed F = 10 nm/min, time = 6 min
film thickness d = F t = 60 nm
steepest slope = 0.9425, angle = 43.3 deg
F sqrt(1+slope^2) at steepest point = 13.74 nm/min
  the same = 2.29 angstrom/s
rate there from disc construction = 13.74 nm/min
h_t = F falls short there by 27.2 %
slope for 1 % shortfall = 0.1425
angle for 1 % shortfall = 8.1 deg
height rise at x=250 nm after 6 min = 82.03 nm
initial rate there times 6 min = 82.45 nm
largest height error of h_t=F, 6 min = 22.34 nm
  found at x = 270 nm (and mirror point)
film thickness at lifted point x=250 nm = 43.78 nm
  small-lift estimate d cos(theta) = 43.66 nm
arc length per period = 1194.45 nm
arc length after 6 min = 1194.45 nm
mean height rise after 6 min = 71.67 nm
first corner: thickness = 168.9 nm
first corner: time = 16.9 min
mean rise at 24 min = 286.52 nm
d L/period at 24 min = 286.67 nm
upwind max error, d=60 nm: dx=2 nm 0.117 nm, dx=1 nm 0.059 nm
upwind max error, d=240 nm: dx=2 nm 0.502 nm, dx=1 nm 0.251 nm
Neglected effects (rough assumed inputs)
T = 900 K, kT = 0.0776 eV, pressure = 0.2 Torr
molar mass = 30 g/mol, molecule diameter = 0.4 nm
volume per deposited atom = 0.02 nm^3
surface energy = 6.24 eV/nm^2
surface diffusivity = 100 nm^2/s
activation energy = 1.7 eV
gas mean free path = 0.66 mm
reaction probability per impact = 1.95e-05
open-sky fraction at trough bottom = 0.826
largest precursor flux deficit, initial surface = 5.9e-04 %
rate change for 1 K = 2.46 %
initial curvature shift of chem. potential / kT = 0.95 %
amplitude loss by surface diffusion = 2.5e-03 %
arrival noise, single-atom columns = 4.04 nm
arrival noise, mean over 10x10 nm patch = 0.11 nm
assumed extra rate on a vertical wall = 10 %
  as aniso*sin^2(theta), steepest point = 4.7 %
PASS
```
